# Effective pair interactions in an alloy chain from the squared Green function: a numerical check

```python
"""
Result under test: second-order pair interaction in a binary alloy chain.
Energy of a pair n sites apart = chi_n * v_i * v_j, where
  chi_n = -(2/pi) Im integral up to mu of G_n(E+i0)^2 dE
        = -1/2 + (2/pi) sum_{m=1..n} sin((2m-1)kF)/(2m-1)
for a band E = -2 cos(k), two spins, partial filling, zero temperature.
G_n: Green function between sites n apart; v: site level minus average level;
kF: Fermi wave number times spacing; mu: chemical potential.
V_n = V_AA + V_BB - 2 V_AB = Delta^2 chi_n; positive favours unlike pairs.
Energies are in units of the hopping t, and t = 1 eV in the example.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipeinc

pi = np.pi
KB = constants.k / constants.e      # eV/K
HOP = 1.0                           # eV
DELTA = 0.1                         # eV
V = DELTA / 2
FILLINGS = {"half-filled": 1.0, "nearly empty": 0.2}


def chi(n, kf):
    total = -0.5 + 0.0 * kf
    for m in range(1, n + 1):
        total = total + 2 / pi * np.sin((2*m - 1)*kf) / (2*m - 1)
    return total


def green(n, energy):
    """Retarded Green function, for energy in the upper half-plane."""
    root = np.sqrt(energy - 2 + 0j) * np.sqrt(energy + 2 + 0j)
    return ((-energy + root) / 2)**n / root


def chi_contour(n, kf):
    mu = -2*np.cos(kf)
    value = quad(lambda y: (green(n, mu + 1j*y)**2).real,
                 0, np.inf, limit=300, epsabs=1e-10)[0]
    return 2 / pi * value


def chi_q(q, kf):
    ratio = np.tan((q/2 + kf)/2) / np.tan((q/2 - kf)/2)
    return -np.log(np.abs(ratio)) / (2*pi*np.sin(q/2))


def exact_pair(vi, vj, n, mu):
    """Interaction of two impurities to all orders in their levels."""
    def integrand(y):
        e = mu + 1j*y
        g0, gn = green(0, e), green(n, e)
        return np.log(1 - vi*vj*gn**2/((1 - vi*g0)*(1 - vj*g0))).real
    return -2/pi*quad(integrand, 0, np.inf, limit=300, epsabs=1e-11)[0]


def exact_V(delta, n, mu):
    a, b = -delta/2, delta/2
    return (exact_pair(a, a, n, mu) + exact_pair(b, b, n, mu)
            - 2*exact_pair(a, b, n, mu))


def ring_omega(vi, vj, n, mu, kt, si=1.0, sj=1.0, size=400):
    """Grand potential of a ring with two impurities, by diagonalization."""
    level = np.zeros(size)
    scale = np.ones(size)
    i = size // 2
    level[i], level[i+n] = vi, vj
    scale[i], scale[i+n] = si, sj
    h = np.diag(level)
    for a in range(size):
        b = (a + 1) % size
        h[a, b] = h[b, a] = -scale[a]*scale[b]
    e = np.linalg.eigvalsh(h)
    return -2*kt*np.sum(np.logaddexp(0, -(e - mu)/kt))


def ring_V(delta, n, mu, kt, contrast=0.0):
    """Atom A has the lower level and the smaller hopping scale."""
    a, b = -delta/2, delta/2
    sa, sb = np.sqrt(1 - contrast/2), np.sqrt(1 + contrast/2)
    return (ring_omega(a, a, n, mu, kt, sa, sa)
            + ring_omega(b, b, n, mu, kt, sb, sb)
            - ring_omega(a, b, n, mu, kt, sa, sb)
            - ring_omega(b, a, n, mu, kt, sb, sa))


KGRID = (np.arange(20000) + 0.5)*pi/20000


def chi_thermal(n, mu, kt):
    x = (-2*np.cos(KGRID) - mu)/kt
    weight = 1/(4*kt*np.cosh(x/2)**2)
    return pi*np.mean(chi(n, KGRID)*weight*2*np.sin(KGRID))


def mu_thermal(filling, kt):
    def excess(mu):
        x = (-2*np.cos(KGRID) - mu)/kt
        return 2*np.mean(0.5*(1 - np.tanh(x/2))) - filling
    return brentq(excess, -4, 4)


def e_uniform(kf):
    return -4/pi*np.sin(kf)


def e_alternating(kf, v):
    """Exact energy per atom, levels +v and -v in turn, filling up to one."""
    return -2/pi*np.sqrt(4 + v*v)*ellipeinc(kf, 4/(4 + v*v))


def e_segregated(kf, v):
    """Two long blocks with a common chemical potential, interface ignored."""
    d = np.arcsin(v/(2*np.sin(kf)))
    ka, kb = kf + d, kf - d
    assert kb > 0
    return 0.5*(e_uniform(ka) + e_uniform(kb) - 2*v*ka/pi + 2*v*kb/pi)


# Closed form against the contour integral and the Fourier transform.
QGRID = (np.arange(200000) + 0.5)*pi/200000
for kf in (0.1*pi, 0.3*pi, 0.5*pi, 0.8*pi):
    for n in range(0, 9):
        assert abs(chi(n, kf) - chi_contour(n, kf)) < 1e-6
        transform = np.mean(np.cos(n*QGRID)*chi_q(QGRID, kf))
        assert abs(chi(n, kf) - transform) < 2e-4

# Contribution of the lower band edge, integrated just above the real axis.
eta, window = 1e-6, 1e-3
edge = -2/pi*quad(
    lambda x: (green(1, -2 + eta*np.sinh(x) + 1j*eta)**2).imag
    * eta*np.cosh(x), -np.arcsinh(1/eta), np.arcsinh(window/eta),
    limit=500)[0]
k_window = np.arccos(1 - window/2)
assert abs(edge - (-0.5 + 2*np.sin(k_window)/pi)) < 3e-3

# Grand potential of a diagonalized ring, at a small temperature that
# removes finite-size effects, differentiated in the two site levels.
step, kt_test = 0.005, 0.03
ring_error = 0.0
for kf in (0.1*pi, 0.5*pi):
    mu = -2*np.cos(kf)
    for n in (1, 2, 5):
        measured = ring_V(2*step, n, mu, kt_test)/(2*step)**2
        ring_error = max(ring_error,
                         abs(measured - chi_thermal(n, mu, kt_test)))
assert ring_error < 2e-3

# All-order impurity formula against diagonalization at strong mismatch.
strong_ring = ring_V(1.0, 1, 0.0, 0.02)
strong_exact = exact_V(1.0, 1, 0.0)
assert abs(strong_ring/strong_exact - 1) < 0.01

# Signs and long-distance decay.
half = pi/2
assert all((-1)**(n+1)*chi_contour(n, half) > 0 for n in range(1, 13))
assert abs(chi(60, half)*2*pi*60*(-1)**61 - 1) < 0.01
k_sign = brentq(lambda k: chi_contour(1, k), 0.3, 1.4)
assert abs(np.sin(k_sign) - pi/4) < 1e-6

# Fixed-number energies of ordered chains against the response function.
small = 0.002
for kf in (0.1*pi, 0.3*pi):
    alt = (e_alternating(kf, small) - e_uniform(kf))/small**2
    seg = (e_segregated(kf, small) - e_uniform(kf))/small**2
    assert abs(alt - chi_q(pi, kf)/2) < 1e-4
    assert abs(seg - chi_q(1e-5, kf)/2) < 1e-4
log_gain = -V**2/(2*pi)*(np.log(8/V) + 0.5)
half_gain = e_alternating(half, V) - e_uniform(half)
assert abs(half_gain/log_gain - 1) < 0.01
size = 400
h = np.diag(V*(-1.0)**np.arange(size))
for a in range(size):
    b = (a + 1) % size
    h[a, b] = h[b, a] = -1
e_ring = 2*np.sum(np.linalg.eigvalsh(h)[:size//2])/size
assert abs(e_ring - e_alternating(half, V)) < 1e-5

u_cross = brentq(lambda u: u*np.arctanh(u) - 1, 0.5, 0.99)
n_cross = 2*np.arcsin(u_cross)/pi
for shift, sign in ((-0.03, 1), (0.03, -1)):
    kf = pi*(n_cross + shift)/2
    assert sign*(e_alternating(kf, 0.01) - e_segregated(kf, 0.01)) > 0

# Exhaustive search over equal-composition arrangements at fixed number.
sites = 14
patterns = []
for chosen in combinations(range(sites), sites//2):
    p = -np.ones(sites)
    p[list(chosen)] = 1
    patterns.append(p)
patterns = np.array(patterns)
matrices = np.zeros((len(patterns), sites, sites))
for a in range(sites):
    b = (a + 1) % sites
    matrices[:, a, a] = V*patterns[:, a]
    matrices[:, a, b] = matrices[:, b, a] = -1
levels = np.linalg.eigvalsh(matrices)
unlike = {}
for occupied in (1, 3, 5, 7):
    best = patterns[np.argmin(2*levels[:, :occupied].sum(axis=1))]
    unlike[2*occupied] = int(np.sum(best != np.roll(best, 1)))
assert unlike[14] == 14
assert unlike[2] == 2

# Worked example.
print(f"hopping t = {HOP:.2f} eV; band width = {4*HOP:.2f} eV")
print(f"level mismatch Delta = {DELTA:.2f} eV; v = +/-{V:.3f} eV")
print(f"edge-window integral = {edge:.4f} 1/eV")
print(f"largest ring-test error = {ring_error:.1e} 1/eV")
print(f"V_1 changes sign at {2*k_sign/pi:.4f} electrons/atom")
print(f"segregated/alternating crossing = {n_cross:.4f} electrons/atom")
for electrons, count in unlike.items():
    print(f"14-site ring, {electrons} electrons: {count} unlike bonds")
for name, filling in FILLINGS.items():
    kf = pi*filling/2
    mu = -2*np.cos(kf)
    v1 = DELTA**2*chi(1, kf)
    print(f"--- {name}: {filling:.1f} electrons/atom")
    print(f"kF*a = {kf:.4f} rad; mu = {mu:.4f} eV")
    print(f"Fermi energy above band bottom = {mu + 2:.4f} eV")
    print(f"expansion ratio v/(2t sin kF) = {V/(2*np.sin(kf)):.4f}")
    print(f"chi_1 = {chi(1, kf):.4f} 1/eV; "
          f"without edge term = {2*np.sin(kf)/pi:.4f} 1/eV")
    values = ", ".join(f"{1000*DELTA**2*chi(n, kf):.3f}"
                       for n in range(1, 7))
    print(f"V_1 to V_6 = {values} meV")
    print(f"V_1/kB = {v1/KB:.2f} K")
    print(f"V_1 to all orders in Delta = "
          f"{1000*exact_V(DELTA, 1, mu):.3f} meV")
    base = e_uniform(kf)
    print(f"alternating energy, exact = "
          f"{1000*(e_alternating(kf, V) - base):.3f} meV/atom")
    print(f"random energy, second order = "
          f"{1000*chi(0, kf)*V**2/2:.3f} meV/atom")
    print(f"segregated energy, exact = "
          f"{1000*(e_segregated(kf, V) - base):.3f} meV/atom")
    for temperature in (300, 1000):
        kt = KB*temperature
        mut = mu_thermal(filling, kt)
        print(f"V_1 at {temperature} K, second order = "
              f"{1000*DELTA**2*chi_thermal(1, mut, kt):.3f} meV")
    kt = KB*300
    mut = mu_thermal(filling, kt)
    print(f"V_1 at 300 K, all orders, equal hopping = "
          f"{1000*ring_V(DELTA, 1, mut, kt):.3f} meV")
    print(f"same with 5% hopping contrast = "
          f"{1000*ring_V(DELTA, 1, mut, kt, 0.05):.3f} meV")
    response = chi_q(QGRID, kf)
    repulsion = 1.0
    screened = np.mean(np.cos(QGRID)*response
                       / (1 - repulsion*response/2))
    print(f"V_1 with Hartree U = {repulsion:.1f} eV: "
          f"{1000*DELTA**2*screened:.3f} meV")
print(f"half-filled, Delta = 1 eV: second-order V_1 = "
      f"{1000*chi(1, half):.2f} meV")
print(f"half-filled, Delta = 1 eV: all-order V_1 = "
      f"{1000*strong_exact:.2f} meV")
print("done: every assertion held")
```

Output:

```
hopping t = 1.00 eV; band width = 4.00 eV
level mismatch Delta = 0.10 eV; v = +/-0.050 eV
edge-window integral = -0.4797 1/eV
largest ring-test error = 1.4e-05 1/eV
V_1 changes sign at 0.5751 electrons/atom
segregated/alternating crossing = 0.6274 electrons/atom
14-site ring, 2 electrons: 2 unlike bonds
14-site ring, 6 electrons: 6 unlike bonds
14-site ring, 10 electrons: 10 unlike bonds
14-site ring, 14 electrons: 14 unlike bonds
--- half-filled: 1.0 electrons/atom
kF*a = 1.5708 rad; mu = -0.0000 eV
Fermi energy above band bottom = 2.0000 eV
expansion ratio v/(2t sin kF) = 0.0250
chi_1 = 0.1366 1/eV; without edge term = 0.6366 1/eV
V_1 to V_6 = 1.366, -0.756, 0.517, -0.392, 0.315, -0.263 meV
V_1/kB = 15.85 K
V_1 to all orders in Delta = 1.365 meV
alternating energy, exact = -2.218 meV/atom
random energy, second order = -0.625 meV/atom
segregated energy, exact = -0.398 meV/atom
V_1 at 300 K, second order = 1.364 meV
V_1 at 1000 K, second order = 1.347 meV
V_1 at 300 K, all orders, equal hopping = 1.363 meV
same with 5% hopping contrast = 0.607 meV
V_1 with Hartree U = 1.0 eV: 0.797 meV
--- nearly empty: 0.2 electrons/atom
kF*a = 0.3142 rad; mu = -1.9021 eV
Fermi energy above band bottom = 0.0979 eV
expansion ratio v/(2t sin kF) = 0.0809
chi_1 = -0.3033 1/eV; without edge term = 0.1967 1/eV
V_1 to V_6 = -3.033, -1.316, -0.043, 0.693, 0.912, 0.733 meV
V_1/kB = -35.19 K
V_1 to all orders in Delta = -3.017 meV
alternating energy, exact = -0.127 meV/atom
random energy, second order = -0.625 meV/atom
segregated energy, exact = -1.288 meV/atom
V_1 at 300 K, second order = -2.951 meV
V_1 at 1000 K, second order = -2.068 meV
V_1 at 300 K, all orders, equal hopping = -2.938 meV
same with 5% hopping contrast = 0.001 meV
V_1 with Hartree U = 1.0 eV: -1.764 meV
half-filled, Delta = 1 eV: second-order V_1 = 136.62 meV
half-filled, Delta = 1 eV: all-order V_1 = 123.16 meV
done: every assertion held
```
